# Equilibrium partition coefficient from fusion and solution data

## Conventions and result

A solvent A and a solute B form a liquid solution l and a substitutional solid solution s. The two phases coexist at temperature $T$ and fixed pressure across a flat interface. The mole fractions of B are $x_l$ in the liquid and $x_s$ in the solid, and the equilibrium partition coefficient is

$$k=\frac{x_s}{x_l}.$$

For each component $i$ = A, B, $\Delta H_i>0$ is the molar enthalpy of fusion, $T_i$ the melting temperature and $\Delta S_i=\Delta H_i/T_i$ the entropy of fusion. $\Delta H_i$ is taken as independent of temperature. Both solutions are regular, with molar interaction parameters $\Omega_l$ and $\Omega_s$; a positive value raises the Gibbs energy of mixing. The result to be derived is

$$\ln k=\frac{\Delta H_B}{R}\left(\frac1T-\frac1{T_B}\right)+\frac{\Omega_l(1-x_l)^2-\Omega_s(1-x_s)^2}{RT}. \tag{1}$$

The pure solid to which $\Delta H_B$ and $T_B$ belong has the crystal structure of the solid solution. For titanium or zirconium dissolved substitutionally in fcc aluminium, the reference solid is therefore fcc titanium or fcc zirconium. If another structure of the pure solute is the stable one, $\Delta H_B$ and $T_B$ describe the melting of the metastable fcc form.

Two consequences are derived along with (1). For a dilute solid, $\ln(k/\gamma_l)$ is linear in $1/T$, where $\gamma_l$ is the activity coefficient of B in the liquid relative to pure liquid B. This is the Thurmond–Struthers relation. And $k>1$ means that the liquidus rises as B is added.

## First derivation: equal chemical potentials

### Chemical potentials from the molar Gibbs energy

Let $g_i^\varphi(T)$ be the molar Gibbs energy of pure $i$ in phase $\varphi$ = l, s. The molar Gibbs energy of a regular solution is

$$g_\varphi(x)=(1-x)g_A^\varphi+x\,g_B^\varphi+RT\left[x\ln x+(1-x)\ln(1-x)\right]+\Omega_\varphi x(1-x). \tag{2}$$

The tangent to this curve at $x$ meets the axis $x=1$ at the chemical potential of B and the axis $x=0$ at that of A:

$$\mu_B=g+(1-x)g',\qquad \mu_A=g-x\,g'.$$

The derivative of (2) is

$$g_\varphi'=g_B^\varphi-g_A^\varphi+RT\ln\frac{x}{1-x}+\Omega_\varphi(1-2x).$$

In $\mu_B$ the interaction terms add up to $\Omega_\varphi(1-x)\left[x+(1-2x)\right]=\Omega_\varphi(1-x)^2$. In $\mu_A$ they give $\Omega_\varphi x\left[(1-x)-(1-2x)\right]=\Omega_\varphi x^2$. The logarithms combine in the same way, so that

$$\mu_B^\varphi=g_B^\varphi+RT\ln x+\Omega_\varphi(1-x)^2,\qquad
\mu_A^\varphi=g_A^\varphi+RT\ln(1-x)+\Omega_\varphi x^2. \tag{3}$$

The activity coefficient of B in the liquid follows as $RT\ln\gamma_l=\Omega_l(1-x_l)^2$.

### Fusion of the pure solute

Let $\Delta g_B=g_B^l-g_B^s$. The Gibbs–Helmholtz equation reads

$$\frac{d}{dT}\left(\frac{\Delta g_B}{T}\right)=-\frac{\Delta H_B}{T^2}.$$

At $T_B$ the pure phases coexist and $\Delta g_B=0$. Integration from $T_B$ to $T$ gives

$$\frac{\Delta g_B}{T}=\Delta H_B\left(\frac1T-\frac1{T_B}\right). \tag{4}$$

Below $T_B$ this is positive: the liquid form of pure B has the higher Gibbs energy.

### Equilibrium

Equality of $\mu_B$ in the two phases means

$$g_B^s+RT\ln x_s+\Omega_s(1-x_s)^2=g_B^l+RT\ln x_l+\Omega_l(1-x_l)^2.$$

Collecting the logarithms and dividing by $RT$ gives

$$\ln\frac{x_s}{x_l}=\frac{\Delta g_B}{RT}+\frac{\Omega_l(1-x_l)^2-\Omega_s(1-x_s)^2}{RT}.$$

Insertion of (4) yields (1).

### The linear plot

Moving $\ln\gamma_l$ to the left of (1) and letting $x_s\to0$ leaves

$$\ln\frac{k}{\gamma_l}=\frac{\Delta H_B-\Omega_s}{R}\,\frac1T-\frac{\Delta S_B}{R}. \tag{5}$$

The liquid need not be dilute, because its composition enters through $\gamma_l$. With constant $\Omega_s$, the intercept gives $\Delta S_B$. If $T_B$ is known, $\Delta H_B=T_B\Delta S_B$ follows, and the slope then gives $\Omega_s$.

### The direction of the liquidus

Along the coexistence line the equalities $\mu_i^l=\mu_i^s$ persist, so their differentials are equal:

$$-\bar s_i^{\,l}\,dT+\frac{\partial\mu_i^l}{\partial x_l}\,dx_l=-\bar s_i^{\,s}\,dT+\frac{\partial\mu_i^s}{\partial x_s}\,dx_s,$$

where $\bar s_i=-(\partial\mu_i/\partial T)_x$ is the partial molar entropy. Multiply the equation for B by $x_s$, that for A by $1-x_s$, and add. The terms in $dx_s$ cancel by the Gibbs–Duhem equation of the solid. In the liquid, $\partial\mu_B/\partial x=(1-x)g''$ and $\partial\mu_A/\partial x=-x\,g''$, so the factor of $dx_l$ is

$$\left[x_s(1-x_l)-(1-x_s)x_l\right]g_l''=(x_s-x_l)\,g_l''.$$

Hence

$$\frac{dT}{dx_l}=\frac{(x_s-x_l)\,g_l''(x_l)}{D},\qquad g_l''=\frac{RT}{x_l(1-x_l)}-2\Omega_l. \tag{6}$$

With constant $\Omega_l$ and $\Omega_s$, equations (3) and (4) give

$$D=x_s\Delta S_B+(1-x_s)\Delta S_A+R\left[x_s\ln\frac{x_s}{x_l}+(1-x_s)\ln\frac{1-x_s}{1-x_l}\right].$$

The last bracket is not negative, by Gibbs' inequality for two probability distributions. Since the entropies of fusion are positive, $D>0$. Where the liquid is stable against small composition fluctuations, $g_l''>0$. The slope $dT/dx_l$ then has the sign of $x_s-x_l$, which is the sign of $k-1$. The liquidus rises with added B where $k>1$ and falls where $k<1$.

## Second derivation: counting arrangements of atoms

This route uses neither chemical potentials nor a postulated Gibbs energy of mixing. It finds the most probable distribution of the solute atoms over the two phases.

### Weight of a distribution

Let the solid contain $a_s$ atoms of A and $n$ of B, and the liquid $a_l$ atoms of A and $m$ of B. Each atom occupies one site of the crystal or one cell of the liquid. The number of sites in a phase equals its number of atoms, so a phase gains a site when it gains an atom.

An atom in phase $\varphi$ has $z_\varphi$ neighbours, with pair energies $\varepsilon_{AA}$, $\varepsilon_{AB}$ and $\varepsilon_{BB}$ belonging to that phase. In a random arrangement of $a$ atoms A and $b$ atoms B, the mean number of unlike pairs is $z_\varphi ab/(a+b)$ for large numbers. Relative to the pure phases, the mean energy is therefore

$$E_\varphi(a,b)=\omega_\varphi\frac{ab}{a+b},\qquad \omega_\varphi=z_\varphi\left[\varepsilon_{AB}-\tfrac12(\varepsilon_{AA}+\varepsilon_{BB})\right].$$

The molar parameter is $\Omega_\varphi=N_{\rm Av}\,\omega_\varphi$, with $N_{\rm Av}$ the Avogadro constant.

Let $q_\varphi(T)$ be the factor that each atom of pure B contributes to the constant-pressure partition function of phase $\varphi$; it includes the like-pair energy. Let $p_\varphi(T)$ be the same factor for A. With every arrangement assigned the mean energy, the weight of a distribution is

$$W=\binom{a_s+n}{n}\binom{a_l+m}{m}\,p_s^{a_s}p_l^{a_l}q_s^{\,n}q_l^{\,m}\,
\exp\left[-\frac{E_s(a_s,n)+E_l(a_l,m)}{k_{\rm B}T}\right].$$

### Moving one solute atom

Transfer one B atom from the liquid to the solid, so that $n\to n+1$ and $m\to m-1$. The binomial coefficients change by the factors

$$\frac{a_s+n+1}{n+1}\qquad\text{and}\qquad\frac{m}{a_l+m}.$$

The interaction energy of the solid grows by

$$\omega_s a_s\left[\frac{n+1}{a_s+n+1}-\frac{n}{a_s+n}\right]=\frac{\omega_s a_s^2}{(a_s+n)(a_s+n+1)},$$

and that of the liquid decreases by $\omega_l a_l^2/[(a_l+m)(a_l+m-1)]$. For large phases at fixed composition these factors tend to $1/x_s$ and $x_l$, and the energies to $\omega_s(1-x_s)^2$ and $\omega_l(1-x_l)^2$. The ratio of the new weight to the old one becomes

$$\frac{W_{\rm new}}{W_{\rm old}}\to\frac{x_l}{x_s}\,\frac{q_s}{q_l}\,
\exp\left[\frac{\omega_l(1-x_l)^2-\omega_s(1-x_s)^2}{k_{\rm B}T}\right]. \tag{7}$$

At the most probable distribution, the step into it does not lower $W$ and the step out of it does not raise $W$. The two ratios coincide in the limit of large phases, so both equal 1. Setting (7) equal to 1 gives

$$\ln k=\ln\frac{q_s}{q_l}+\frac{\omega_l(1-x_l)^2-\omega_s(1-x_s)^2}{k_{\rm B}T}. \tag{8}$$

### The factors of the pure solute

The enthalpy per atom of pure B in phase $\varphi$ is $k_{\rm B}T^2\,d\ln q_\varphi/dT$. The difference between solid and liquid, taken per mole, gives

$$\frac{d}{dT}\ln\frac{q_s}{q_l}=-\frac{\Delta H_B}{RT^2}.$$

At $T_B$ an atom can pass between the pure phases without changing the weight, so $q_s=q_l$. Integration from $T_B$ yields

$$\ln\frac{q_s}{q_l}=\frac{\Delta H_B}{R}\left(\frac1T-\frac1{T_B}\right).$$

With $\omega_\varphi/k_{\rm B}=\Omega_\varphi/R$, equation (8) becomes (1).

### The linear plot from the count

In the limit $x_s\to0$, a solute atom in the solid has solvent neighbours, and its interaction energy is $\omega_s$. The liquid factor $\exp[\omega_l(1-x_l)^2/k_{\rm B}T]$ is $\gamma_l$. Equation (8) then reads

$$\frac{k}{\gamma_l}=\frac{q_s}{q_l}\,e^{-\omega_s/k_{\rm B}T},$$

whose logarithm is (5).

### The direction of the liquidus from the solvent count

The most probable distribution is also stationary against the transfer of an A atom. Exchanging the roles of A and B in the count gives

$$\ln\frac{1-x_s}{1-x_l}=\frac{\Delta H_A}{R}\left(\frac1T-\frac1{T_A}\right)+\frac{\Omega_l x_l^2-\Omega_s x_s^2}{RT}. \tag{9}$$

For small mole fractions the left side is $x_l-x_s$ to first order, and the interaction terms are of second order. To first order in $T-T_A$, the bracket is $-(T-T_A)/T_A^2$. With $x_s=k_0x_l$, where $k_0$ is the value of $k$ at infinite dilution and $T=T_A$,

$$T-T_A=\frac{RT_A^2}{\Delta H_A}\,(k_0-1)\,x_l. \tag{10}$$

The liquidus leaves the melting point of the solvent upwards if $k_0>1$. Equation (6) has the same limit, since $g_l''\to RT_A/x_l$ and $D\to\Delta S_A$ as $x_l\to0$.

## What each route assumes

Both routes assume that one solid solution and one liquid solution are in equilibrium, that B replaces A on the sites of the crystal, and that pressure is fixed and interface curvature absent. Both take $\Delta H_B$ as constant between $T$ and $T_B$. They differ in where the solution terms come from.

| | Chemical potentials | Counting |
|---|---|---|
| Starting point | Molar Gibbs energy (2) | Weights of atomic distributions |
| Mixing entropy | Part of the postulate | From binomial coefficients |
| Interaction term | Postulated as $\Omega x(1-x)$ | From pair energies and random mixing |
| Liquid | No atomic picture | One atom per cell, fixed neighbour number |
| Equilibrium condition | Equal chemical potentials | Stationary weight |
| Liquidus direction | At any composition with $g_l''>0$ | At infinite dilution |

The first route permits a temperature-dependent $\Omega$ in (1), because the derivation of (1) does not differentiate $\Omega$ with respect to temperature. Suppose that $\Omega_s=h_s-Ts_s$ with constants $h_s$ and $s_s$. The dilute-solid relation becomes

$$\ln\frac{k}{\gamma_l}=\frac{\Delta H_B-h_s}{RT}+\frac{s_s-\Delta S_B}{R}.$$

The plot remains linear, but its intercept no longer gives the entropy of fusion alone. In the second route, temperature-independent pair energies make $\Omega_s$ constant, so $s_s=0$.

The first route also extends beyond regular solutions. If $\gamma_s$ is the activity coefficient of B in the solid relative to pure solid B, equality of chemical potentials gives

$$\ln k=\frac{\Delta g_B}{RT}+\ln\frac{\gamma_l}{\gamma_s}.$$

The second route gives less generality but more content: it expresses $\Omega$ through pair energies.

## Two solutes in a model metal line

Consider a model wiring metal A with assumed melting temperature $T_A$ = 950 K and assumed enthalpy of fusion $\Delta H_A$ = 11 kJ/mol. Two model solutes have the assumed parameters in the first four rows below. The other rows follow from (1), (5) and (10).

| Quantity | Solute 1 | Solute 2 |
|---|---:|---:|
| $T_B$ (K), assumed | 1900 | 2000 |
| $\Delta H_B$ (kJ/mol), assumed | 16 | 18 |
| $\Omega_l$ (kJ/mol), assumed | −20 | −30 |
| $\Omega_s$ (kJ/mol), assumed | −25 | −28 |
| $k_0$ at $T_A$ | 5.19 | 2.57 |
| Slope of $\ln(k/\gamma_l)$ against $1/T$ (K) | 4930 | 5530 |
| Intercept | −1.01 | −1.08 |
| Initial liquidus slope (K per atomic per cent) | 28.6 | 10.7 |

Both model solutes have $k_0>1$. From (1) at infinite dilution, the condition for this is

$$\Omega_s-\Omega_l<\Delta H_B\left(1-\frac{T_A}{T_B}\right).$$

For solute 2 the left side is 2.00 kJ/mol and the right side 9.45 kJ/mol. The solid is less favourable than the liquid as regards interaction, but the fusion term outweighs this. If $\Omega_s=\Omega_l$, the condition reduces to $T_B>T_A$. If $\Omega_s>\Omega_l$, a higher melting temperature of the solute does not by itself ensure $k_0>1$, because the right side must exceed the positive difference $\Omega_s-\Omega_l$.

At a finite melt composition, (1) and (9) must hold together. Each can be solved for the temperature:

$$T=\frac{\Delta H_B+\Omega_l(1-x_l)^2-\Omega_s(1-x_s)^2}{\Delta S_B+R\ln(x_s/x_l)}
=\frac{\Delta H_A+\Omega_l x_l^2-\Omega_s x_s^2}{\Delta S_A+R\ln[(1-x_s)/(1-x_l)]}. \tag{11}$$

For a given $x_l$, the second equality determines $x_s$, and either expression then gives the liquidus temperature. A melt with $x_l$ = 0.004 yields:

| Quantity | Solute 1 | Solute 2 |
|---|---:|---:|
| Liquidus temperature (K) | 960.7 | 954.2 |
| $x_s$ | 0.0183 | 0.00980 |
| $k$ | 4.58 | 2.45 |

Both liquidus temperatures lie above $T_A$. In both cases $k$ is smaller than $k_0$. Two changes contribute: the higher temperature reduces the fusion term in (1), and the finite mole fractions alter the interaction terms. On cooling, the first solid from either melt is richer in solute than the liquid, so its formation depletes the remaining melt of B.